**Standing waves and the lopsided Bragg plateau of germanium 111**

The program tests the two-beam reflectivity R = |r|², with r = η − √(η² − 1), |r| < 1 and η = (y + ig)/(1 − igε). Here y is the reduced angle, g the absorption strength relative to the real 111 susceptibility, and ε the localization of absorption on the lattice planes. An independent transfer matrix solves the wave equation over one lattice period, with absorption confined to thin layers at the atomic positions. The assertions compare reflectivity, antinode position, intensity at the atoms, decay depth and absorbed power, and also test the weak-absorption laws. On the angular grid used, the two reflectivities differ by at most 9.8 × 10⁻⁵ in absolute value. With the absorbers at ±d/8, where d is the plane spacing, reflectivities at opposite y differ by up to 0.247. Moving the absorbers to ±d/4 reduces this difference to 1.6 × 10⁻⁴, and moving them to ±3d/8 mirrors the curve to within 3.7 × 10⁻⁴. The germanium inputs combine a Hartree-Fock free-atom form factor with a hydrogenic K-shell absorption model, so the output is a model calculation, not a measurement.

## Numerical check

```python
"""
Result under test: the Bragg plateau of an absorbing crystal is lopsided because
the standing wave moves from between the lattice planes to onto them.
Two-beam result (sigma polarization, symmetric Bragg case, thick crystal):
    r = eta - sqrt(eta^2 - 1), |r| < 1,  eta = (y + i g)/(1 - i g eps),  R = |r|^2
    y   = (sin^2 theta - sin^2 theta_B + chi0')/|chih'|   reduced angle
    g   = chi0''/|chih'|                                  absorption strength
    eps = chih''/chi0''                                   localization of absorption
Weak absorption, |y| < 1: R = exp(-2 g (1 + eps y)/sqrt(1 - y^2)).
z points into the crystal; z = 0 is the centre of a double layer of atoms.
Time factor exp(-i omega t), so absorption means a positive imaginary chi.
Independent road: transfer matrix of the full wave equation over one period,
with the absorption confined to thin layers at the positions of the atoms.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, dft

bohr = const.physical_constants["Bohr radius"][0]
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
r_e = const.physical_constants["classical electron radius"][0]
alpha = const.fine_structure

# ---------- inputs and geometry ----------
a_lat = 0.566e-9
E_eV = 20000.0
lam = const.h * const.c / (E_eV * const.e)
k = 2 * np.pi / lam
hkl = np.array([1, 1, 1])
d = a_lat / np.sqrt(hkl @ hkl)
h = 2 * np.pi / d
sinB = lam / (2 * d)
thetaB = np.arcsin(sinB)

fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
atoms = np.vstack([fcc, fcc + 0.25]) + 1 / 24   # origin at a double-layer centre
layer_phase = (atoms @ hkl) % 1.0
geo = np.mean(np.exp(-2j * np.pi * (atoms @ hkl)))
assert abs(geo.imag) < 1e-12
geo = geo.real
assert abs(geo - np.cos(np.pi / 4)) < 1e-12
assert np.allclose(np.minimum(layer_phase, 1 - layer_phase), 1 / 8)
eps = geo                                      # pointlike absorbers

# ---------- Hartree-Fock atom: form factor and 1s radius ----------
mol = gto.M(atom="Ge 0 0 0", basis="def2-tzvp", spin=2, verbose=0)
mf = scf.UHF(mol)
mf.max_cycle = 200
mf.kernel()
if not mf.converged:
    mf = mf.newton()
    mf.kernel()
assert mf.converged
grid = dft.gen_grid.Grids(mol)
grid.level = 4
grid.build()
ao = dft.numint.eval_ao(mol, grid.coords)
dm = np.asarray(mf.make_rdm1()).sum(axis=0)
rho = np.einsum("pi,ij,pj->p", ao, dm, ao, optimize=True)
radius = np.linalg.norm(grid.coords, axis=1)
Q = h * bohr
electrons = np.sum(grid.weights * rho)
f_h = np.sum(grid.weights * rho * np.sinc(Q * radius / np.pi))
f_plane = np.mean([np.sum(grid.weights * rho * np.cos(Q * grid.coords[:, i]))
                   for i in range(3)])
assert abs(electrons - 32) < 2e-3
assert abs(f_h - f_plane) < 5e-3
orb_1s = ao @ mf.mo_coeff[0][:, 0]
r_1s = np.sum(grid.weights * orb_1s**2 * radius)
Z_eff = 1.5 / r_1s
edge_eV = -mf.mo_energy[0][0] * hartree_eV
assert 31 < Z_eff < 32 and E_eV > edge_eV

# ---------- K-shell absorption: closed formula against quadrature ----------
I_eV = 0.5 * Z_eff**2 * hartree_eV
assert E_eV > I_eV
n_c = np.sqrt(I_eV / (E_eV - I_eV))
sigma = (2**10 * np.pi**2 / 3 * alpha * bohr**2 / Z_eff**2 * (I_eV / E_eV)**4
         * np.exp(-4 * n_c * np.arctan(1 / n_c)) / (1 - np.exp(-2 * np.pi * n_c)))
k1 = 1 / n_c                                   # wave number in units of Z_eff/bohr
x, w = np.polynomial.legendre.leggauss(70)
x, w = 20 * (x + 1), 20 * w
cont = np.array([float(mp.re(mp.coulombf(1, -1 / k1, k1 * t))) for t in x])
radial = np.sum(w * 2 * x**2 * np.exp(-x) * np.sqrt(2 / (np.pi * k1)) * cont)
omega1 = E_eV / (Z_eff**2 * hartree_eV)
sigma_quad = 2 * 4 / 3 * np.pi**2 * alpha * bohr**2 * omega1 * radial**2 / Z_eff**2
assert abs(sigma_quad / sigma - 1) < 1e-5

# ---------- susceptibilities ----------
density = len(atoms) / a_lat**3
mu = density * sigma
f2 = sigma / (2 * r_e * lam)
pref = r_e * lam**2 * density / np.pi
chi0r = -pref * mol.nelectron
chihr = -pref * f_h * geo
chi0i = lam * mu / (2 * np.pi)
X = abs(chihr)
g = chi0i / X


def two_beam(y, g, eps):
    eta = (np.asarray(y) + 1j * g) / (1 - 1j * g * eps)
    s = np.sqrt(eta**2 - 1)
    s = np.where(abs(eta - s) > 1, -s, s)
    return eta - s, s


def decay_depth(s, g, eps):
    return h / (2 * k**2 * X * np.imag(s * (1 - 1j * g * eps)))


N = 240                                        # slices per lattice period


def full_wave(y, offset):
    """Full wave equation; absorbing layers at +-offset*d from the plane centre."""
    q = k * np.sqrt(sinB**2 - chi0r + y * X)
    kB, t = h / 2, d / N
    chi_im = np.zeros(N)
    m = int(round(offset * N))
    for edge in (m, N - m):
        chi_im[[edge - 1, edge]] += chi0i * N / 4
    mid = (np.arange(N) + 0.5) / N
    chi = chi0r + 2 * chihr * np.cos(2 * np.pi * mid) + 1j * chi_im
    P = np.tile(np.eye(2, dtype=complex), (len(y), 1, 1))
    steps = [P]
    for c in chi:
        p = np.sqrt(q**2 + k**2 * c)
        C, S = np.cos(p * t), np.sin(p * t)
        T = np.moveaxis(np.array([[C, kB / p * S], [-p / kB * S, C]]), -1, 0)
        P = T @ P
        steps.append(P)
    val, vec = np.linalg.eig(P)
    pick = np.argmin(abs(val), axis=1)
    idx = np.arange(len(y))
    decay = abs(val[idx, pick])**2
    v = vec[idx, :, pick]
    incident = (1j * q * v[:, 0] + kB * v[:, 1]) / (2j * q)
    reflected = (1j * q * v[:, 0] - kB * v[:, 1]) / (2j * q)
    R = abs(reflected / incident)**2
    v = v / incident[:, None]
    inten = np.array([abs(np.einsum("nj,nj->n", A[:, 0, :], v))**2 for A in steps])
    per_period = np.sum(chi_im[:, None] * 0.5 * (inten[1:] + inten[:-1]), axis=0)
    absorbed = k**2 * t / q * per_period / (1 - decay)
    at_atoms = 0.5 * (inten[m] + inten[N - m])
    return R, inten, at_atoms, absorbed, -d / np.log(decay)


# ---------- full wave equation against two-beam formulas ----------
ys = np.linspace(-3, 3, 61)
R_full, inten, at_atoms, absorbed, depth_full = full_wave(ys, 1 / 8)
r2, s2 = two_beam(ys, g, eps)
R2 = abs(r2)**2
overlap = 1 + R2 + 2 * eps * r2.real
depth = decay_depth(s2, g, eps)
dev_R = np.max(abs(R_full - R2))
assert dev_R < 1e-3
assert np.max(abs(at_atoms - overlap)) < 1e-2
assert np.max(abs(depth_full / depth - 1)) < 5e-3
assert np.max(abs(absorbed - (1 - R_full))) < 2e-3
assert np.max(abs(mu * depth / sinB * overlap - (1 - R2))) < 1e-9
inside = abs(ys) <= 1.0001
found = np.argmax(inten[:N], axis=0) / N
gap = (found - np.angle(r2) / (2 * np.pi) + 0.5) % 1 - 0.5
assert np.max(abs(gap[inside])) < 0.01

# ---------- cause: move the absorbers, keep everything else ----------
R_even = full_wave(ys, 1 / 4)[0]
R_between = full_wave(ys, 3 / 8)[0]
lop_ge = np.max(abs(R_full - R_full[::-1]))
lop_even = np.max(abs(R_even - R_even[::-1]))
mirror = np.max(abs(R_between - R_full[::-1]))
assert lop_ge > 0.1 and lop_even < 2e-3 and mirror < 2e-3

# ---------- weak-absorption laws ----------
def plateau_law(y, g):
    return np.exp(-2 * g * (1 + eps * y) / np.sqrt(1 - y**2))


yt = np.linspace(-0.8, 0.8, 9)
loss = 1 - abs(two_beam(yt, 1e-4, eps)[0])**2
assert np.max(abs(loss / (1 - plateau_law(yt, 1e-4)) - 1)) < 1e-3
yh = np.array([-0.5, 0.0, 0.5])
assert np.max(abs(abs(two_beam(yh, g, eps)[0])**2 - plateau_law(yh, g))) < 5e-3
ye = np.array([-1.0, 1.0])
edge_small = 1 - abs(two_beam(ye, 1e-6, eps)[0])**2
assert np.max(abs(edge_small / (2 * np.sqrt(1e-6 * (1 + eps * ye))) - 1)) < 5e-3


def peak(g):
    res = minimize_scalar(lambda y: -float(abs(two_beam(y, g, eps)[0])**2),
                          bounds=(-0.99, 0.5), method="bounded",
                          options={"xatol": 1e-8})
    return res.x, -res.fun


assert abs(peak(1e-3)[0] + eps) < 1e-3
y_peak, R_peak = peak(g)
R_peak_law = np.exp(-2 * g * np.sqrt(1 - eps**2))
assert abs(y_peak + eps) < 0.03 and abs(R_peak - R_peak_law) < 5e-3

# ---------- printed numbers ----------
print(f"lattice constant (input)            {a_lat*1e9:.3f} nm")
print(f"photon energy (input)               {E_eV/1e3:.1f} keV")
print(f"wavelength                          {lam*1e9:.5f} nm")
print(f"plane spacing d                     {d*1e9:.4f} nm")
print(f"Bragg angle                         {np.degrees(thetaB):.3f} deg")
print(f"atom layers, distance from centre   {min(layer_phase):.4f} d")
print(f"eps = geometric factor              {eps:.4f}")
print(f"electrons on grid                   {electrons:.4f}")
print(f"form factor at 111                  {f_h:.3f} electrons")
print(f"1s mean radius                      {r_1s:.5f} bohr")
print(f"effective charge of 1s              {Z_eff:.3f}")
print(f"Hartree-Fock 1s binding energy      {edge_eV/1e3:.3f} keV")
print(f"K cross section, formula            {sigma*1e25:.4f} 1e-25 m^2")
print(f"K cross section, quadrature         {sigma_quad*1e25:.4f} 1e-25 m^2")
print(f"f'' per atom                        {f2:.4f} electrons")
print(f"absorption length 1/mu              {1e6/mu:.2f} um")
print(f"chi0'                               {chi0r:.4e}")
print(f"chi0''                              {chi0i:.4e}")
print(f"chih'                               {chihr:.4e}")
print(f"chih''                              {eps*chi0i:.4e}")
print(f"g                                   {g:.5f}")
print(f"plateau width, y=-1 to 1            {2e6*X/np.sin(2*thetaB):.2f} urad")
print(f"refraction shift of centre          {-1e6*chi0r/np.sin(2*thetaB):.2f} urad")
print("y | R | antinode z/d | overlap (incident=1) | depth (um)")
for yv in (-1.5, -1.0, -0.5, 0.0, 0.5, 1.0, 1.5):
    rv, sv = two_beam(yv, g, eps)
    Rv = abs(rv)**2
    print(f"{yv:5.2f} | {Rv:.4f} | {np.angle(rv)/(2*np.pi):.4f} | "
          f"{1+Rv+2*eps*rv.real:.4f} | {1e6*decay_depth(sv, g, eps):.4f}")
print("weak-absorption R at y=-0.5, 0, 0.5: "
      + ", ".join(f"{v:.4f}" for v in plateau_law(yh, g)))
print(f"peak position y                     {y_peak:.4f}")
print(f"peak reflectivity                   {R_peak:.4f}")
print(f"peak reflectivity, weak law         {R_peak_law:.4f}")
edge_loss = 1 - abs(two_beam(ye, g, eps)[0])**2
print(f"edge loss ratio, y=1 to y=-1        {edge_loss[1]/edge_loss[0]:.3f}")
print(f"same ratio at g=1e-6                {edge_small[1]/edge_small[0]:.3f}")
print(f"ideal overlap ratio (1+eps)/(1-eps) {(1+eps)/(1-eps):.3f}")
print(f"max |R full wave - R two-beam|      {dev_R:.1e}")
print(f"max |R(y)-R(-y)|, atoms at d/8      {lop_ge:.4f}")
print(f"max |R(y)-R(-y)|, absorbers at d/4  {lop_even:.1e}")
print(f"mirror mismatch, absorbers at 3d/8  {mirror:.1e}")
print("OK")
```

Running it gives:

```
lattice constant (input)            0.566 nm
photon energy (input)               20.0 keV
wavelength                          0.06199 nm
plane spacing d                     0.3268 nm
Bragg angle                         5.443 deg
atom layers, distance from centre   0.1250 d
eps = geometric factor              0.7071
electrons on grid                   32.0000
form factor at 111                  27.357 electrons
1s mean radius                      0.04784 bohr
effective charge of 1s              31.357
Hartree-Fock 1s binding energy      11.027 keV
K cross section, formula            4.2935 1e-25 m^2
K cross section, quadrature         4.2935 1e-25 m^2
f'' per atom                        1.2289 electrons
absorption length 1/mu              52.79 um
chi0'                               -4.8668e-06
chi0''                              1.8690e-07
chih'                               -2.9420e-06
chih''                              1.3216e-07
g                                   0.06353
plateau width, y=-1 to 1            31.16 urad
refraction shift of centre          25.77 urad
y | R | antinode z/d | overlap (incident=1) | depth (um)
-1.50 | 0.1459 | 0.4995 | 0.6057 | 7.0606
-1.00 | 0.7564 | -0.4788 | 0.5373 | 2.2697
-0.50 | 0.9096 | -0.3336 | 1.2335 | 0.3668
 0.00 | 0.8810 | -0.2505 | 1.8772 | 0.3175
 0.50 | 0.8212 | -0.1678 | 2.4539 | 0.3649
 1.00 | 0.5223 | -0.0531 | 2.4880 | 0.9615
 1.50 | 0.1448 | -0.0185 | 1.6792 | 2.5502
weak-absorption R at y=-0.5, 0, 0.5: 0.9095, 0.8807, 0.8199
peak position y                     -0.7071
peak reflectivity                   0.9142
peak reflectivity, weak law         0.9141
edge loss ratio, y=1 to y=-1        1.961
same ratio at g=1e-6                2.412
ideal overlap ratio (1+eps)/(1-eps) 5.828
max |R full wave - R two-beam|      9.8e-05
max |R(y)-R(-y)|, atoms at d/8      0.2466
max |R(y)-R(-y)|, absorbers at d/4  1.6e-04
mirror mismatch, absorbers at 3d/8  3.7e-04
OK
```
